\section*{Why is there a minimum-energy supply below threshold, and where did $V_T$ go?}

\textbf{Question.} I am planning the logic of a sensor node that has to work from 253 K to 358 K, with all transistors below threshold. Lowering the supply $V$ reduces the switching energy, but the gates slow down and leak for longer in each cycle. I was told that the best supply contains a Lambert function and no threshold voltage. How does that come about, and which single supply should I choose for the whole temperature range?

\section*{Answer}

The result follows from five short problems. These premises hold throughout:
\begin{itemize}
\item NMOS and PMOS transistors have the same current prefactor $I_0$, slope factor $n$ and threshold magnitude $V_T$, and $V<V_T$.
\item The drain factor $1-e^{-qV/kT}$ is replaced by 1, and $V_T$ does not depend on drain voltage.
\item Subthreshold current is the sole leakage.
\item A new cycle starts as soon as the critical path has settled.
\end{itemize}
Here $k$ is Boltzmann's constant, $q>0$ is the elementary charge, and
\begin{equation}
\varphi=\frac{nkT}{q},\qquad x=\frac{V}{\varphi}.
\end{equation}

\subsection*{Problem 1: the switching energy}

In one cycle, nodes of total capacitance $C_{\mathrm{eff}}$ (averaged over many cycles) are charged from 0 to $V$. How much energy does the supply deliver for this?

\textbf{Solution.} The charge passes through the supply at constant voltage $V$, while the node voltage $v$ rises:
\begin{equation}
E_{\mathrm{sw}}=\int_0^V V\,C_{\mathrm{eff}}\,dv=C_{\mathrm{eff}}V^2 .
\end{equation}
Discharging the nodes to ground draws nothing more from the supply, so this is the switching energy per cycle.

\subsection*{Problem 2: the leakage energy}

A reference inverter has input capacitance $C_g$ and delay $t_d=KC_gV/I_{\mathrm{on}}$, with a constant delay factor $K$. The critical path is $L_D$ such delays long. The circuit leaks as much as $W_{\mathrm{eff}}$ reference inverters. Find the leakage energy per cycle.

\textbf{Solution.} The gate-source voltage has magnitude $V$ in a conducting transistor and 0 in a blocking one, so
\begin{equation}
I_{\mathrm{on}}=I_0\,e^{(V-V_T)/\varphi},\qquad
I_{\mathrm{off}}=I_0\,e^{-V_T/\varphi}.
\end{equation}
The cycle time is
\begin{equation}
t_c=L_Dt_d=\frac{L_DKC_gV}{I_0}\,e^{(V_T-V)/\varphi}.
\end{equation}
Leakage power times cycle time gives
\begin{equation}
E_{\mathrm{leak}}=W_{\mathrm{eff}}I_{\mathrm{off}}V\,t_c
=A V^2e^{-V/\varphi},\qquad A=W_{\mathrm{eff}}KC_gL_D .
\end{equation}
This is where $V_T$ goes. A higher threshold lowers the leakage current and lengthens the cycle by the same factor, and $I_0$ cancels in the same way. The total energy is
\begin{equation}
E=C_{\mathrm{eff}}V^2+AV^2e^{-V/\varphi}
=C_{\mathrm{eff}}\varphi^2f(x),\qquad
f(x)=x^2\left(1+r e^{-x}\right),\quad r=\frac{A}{C_{\mathrm{eff}}}.
\end{equation}

\subsection*{Problem 3: when does a minimum exist?}

Find the condition on $r$ for which $E$ has a minimum at nonzero $V$, with $T$ and $r$ held fixed.

\textbf{Solution.} Differentiate:
\begin{equation}
f'(x)=x\left[2-r\,(x-2)e^{-x}\right].
\end{equation}
For $x>0$ a stationary point therefore requires
\begin{equation}
(x-2)e^{-x}=\frac{2}{r}.
\end{equation}
The left side has derivative $(3-x)e^{-x}$. It rises from 0 at $x=2$ to its maximum $e^{-3}$ at $x=3$, then falls towards 0. Two distinct solutions exist if
\begin{equation}
r>2e^3,
\end{equation}
that is, if $r$ exceeds 40.2. One solution lies between 2 and 3, the other above 3. At either of them the second derivative is
\begin{equation}
f''(x)=\frac{2x(x-3)}{x-2}.
\end{equation}
It is negative at the lower solution, a maximum, and positive at the upper one, the minimum. For $r\le 2e^3$ the bracket in $f'$ is never negative, and the energy has no minimum at nonzero $V$.

The minimum is a local one, because the formula for $E$ also tends to zero as $V\to0$. That limit violates the premise that $e^{-qV/kT}$ can be dropped against 1. For $x\ge3$ the slope $f'$ changes sign once, from negative to positive, so the upper solution gives the lowest energy among all supplies with $V\ge3\varphi$.

\subsection*{Problem 4: the closed form}

Solve for the optimum supply and find the energy there.

\textbf{Solution.} Put $u=2-x$. The stationarity condition becomes
\begin{equation}
u\,e^{u}=-\frac{2e^2}{r}=-\frac{2e^2C_{\mathrm{eff}}}{A}.
\end{equation}
The Lambert function $W$ is defined by $W(z)e^{W(z)}=z$. For $-1/e<z<0$ it has two real branches, $W_0$ with values between $-1$ and 0, and $W_{-1}$ with values below $-1$. The condition $r>2e^3$ puts $z=-2e^2/r$ in this interval. The minimum has $x>3$, hence $u<-1$, which selects the lower branch:
\begin{equation}
\boxed{V_{\mathrm{opt}}=\frac{nkT}{q}\left[2-W_{-1}\!\left(-\frac{2e^2C_{\mathrm{eff}}}{A}\right)\right]}
\end{equation}
The branch $W_0$ gives the energy maximum between $x=2$ and $x=3$.

Write $x_{\mathrm{opt}}$ for the square bracket. Stationarity gives $re^{-x_{\mathrm{opt}}}=2/(x_{\mathrm{opt}}-2)$, which is the ratio of leakage energy to switching energy at the optimum. Therefore
\begin{equation}
E_{\mathrm{min}}=C_{\mathrm{eff}}\left(\frac{nkT}{q}\right)^2\frac{x_{\mathrm{opt}}^3}{x_{\mathrm{opt}}-2}.
\end{equation}
If $n$, $C_{\mathrm{eff}}$ and $A$ do not depend on temperature, $V_{\mathrm{opt}}$ is proportional to $T$ and $E_{\mathrm{min}}$ to $T^2$.

\subsection*{Problem 5: the sensor node}

Take a model node with these assumed, temperature-independent parameters: $n=1.4$, $K=0.8$, $L_D=50$ and $C_{\mathrm{eff}}/(W_{\mathrm{eff}}C_g)=0.2$. Its threshold is assumed to be at least 0.4 V at every temperature in the range. Find the optimum supply at 253 K and 358 K, choose one fixed supply for the whole range, and find what a higher threshold would change.

\textbf{Solution.} The energy ratio is
\begin{equation}
r=\frac{KL_D}{C_{\mathrm{eff}}/(W_{\mathrm{eff}}C_g)}=200,
\end{equation}
which satisfies $r>2e^3$. The lower branch gives $W_{-1}=-3.99$ and $x_{\mathrm{opt}}=5.99$, so
\begin{equation}
V_{\mathrm{opt}}=
\begin{cases}
0.183\ \mathrm{V} & \text{at } 253\ \mathrm{K},\\
0.259\ \mathrm{V} & \text{at } 358\ \mathrm{K}.
\end{cases}
\end{equation}
Both lie below the assumed threshold, as the derivation requires. At either optimum, leakage takes 0.501 times the switching energy.

Now hold $V$ fixed and let the temperature change:
\begin{equation}
\left(\frac{\partial E}{\partial T}\right)_V
=\frac{AqV^3}{nkT^2}\,e^{-qV/(nkT)}>0 .
\end{equation}
For any fixed supply the hot end is therefore the worst case. The supply that makes this worst case as small as possible is the optimum at 358 K, provided the choice is restricted to supplies below $V_T$ and no smaller than $3\varphi$ at 358 K, which is 0.130 V.

The table compares the two candidate supplies. Energies per cycle are divided by the minimum energy at 253 K.

\begin{center}
\begin{tabular}{lcc}
Fixed supply & $E$ at 253 K & $E$ at 358 K\\
\hline
0.183 V & 1 & 2.60\\
0.259 V & 1.39 & 2.00
\end{tabular}
\end{center}

So \textbf{choose 0.259 V} if the worst-case energy per cycle is what matters. A supply that follows $V_{\mathrm{opt}}\propto T$ reaches the minimum at every temperature, and would save the excess over 1 in the lower left entry at the cold end.

Finally, raise $V_T$ by 0.05 V at fixed supply. The energies in the table stay the same, but by the formula for $t_c$ the cycle time grows by the factor
\begin{equation}
e^{\Delta V_T/\varphi}=
\begin{cases}
5.15 & \text{at } 253\ \mathrm{K},\\
3.18 & \text{at } 358\ \mathrm{K}.
\end{cases}
\end{equation}
Under the stated premises the threshold thus sets the speed of the node, while the optimum supply and the energy per cycle are independent of it.